# Upward recursion in j for Wigner d-functions at fixed m', m

## The decision

A sum such as $\sum_j f_j\,d^j_{m'm}(\beta)$ needs one matrix element of a rotation for many values of $j$, at fixed $m'$, $m$ and $\beta$. One can evaluate a factorial sum afresh for each $j$, or generate the whole sequence from a three-term recursion at constant cost per value. The second choice is sound in double precision if the recursion is run in the right direction. That direction is upward, from the smallest allowed $j$, with the starting value held on a logarithmic scale.

## The scheme

Set $\hbar=1$ and define

$$d^j_{m'm}(\beta)=\langle j m'|R|j m\rangle,\qquad R=e^{-i\beta J_y},\qquad 0<\beta<\pi,$$

with $\beta$ in radians and the standard phases $J_\pm|jm\rangle=\sqrt{j(j+1)-m(m\pm1)}\,|j,m\pm1\rangle$. Write $x=\cos\beta$, $c=\cos(\beta/2)$, $s=\sin(\beta/2)$, $j_0=\max(|m|,|m'|)$ and

$$A_j=\sqrt{(j^2-m^2)(j^2-m'^2)} .$$

For $j=j_0,j_0+1,\dots$, integer or half-integer,

$$x\,d^j=\frac{A_{j+1}}{(j+1)(2j+1)}\,d^{j+1}+\frac{mm'}{j(j+1)}\,d^j+\frac{A_j}{j(2j+1)}\,d^{j-1}. \tag{1}$$

At $j=0$ this is read as $d^1_{00}=x\,d^0_{00}=x$. Because $A_{j_0}=0$, no value below $j_0$ is needed, and one number starts the recursion:

$$d^{j_0}_{m'm}=\xi\sqrt{\binom{2j_0}{j_0+\mu}}\;c^{|m+m'|}\,s^{|m-m'|}. \tag{2}$$

Here $\mu$ is the other index when one of $m,m'$ has modulus $j_0$. The sign is $\xi=1$ for $m'\le m$ and $\xi=(-1)^{m'-m}$ for $m'>m$.

## Derivation of the recursion

**Couple to spin 1.** The $m=0$ state of spin 1 transforms as the unit vector along $z$. A rotation by $\beta$ about $y$ leaves it with $z$ component $\cos\beta$, so $d^1_{00}=x$. Now take a spin $\mathbf j$ and a spin-1 $\mathbf s$, both rotated by $R$. With $|m,0\rangle=|jm\rangle|10\rangle$,

$$x\,d^j_{m'm}=\langle m',0|R|m,0\rangle=\sum_J\langle m',0|P_JRP_J|m,0\rangle .$$

The projectors $P_J$ onto total spin $J=j+1,j,j-1$ sum to one and commute with $R$. Each $J$ occurs at most once, so $P_J|m,0\rangle=\alpha_J(m)|Jm\rangle$ and

$$x\,d^j_{m'm}=\sum_J\alpha_J(m')^*\alpha_J(m)\,d^J_{m'm}. \tag{3}$$

**Moduli.** Let $K=\mathbf j\cdot\mathbf s=\tfrac12[J(J+1)-j(j+1)-2]$. Its eigenvalues are $j$, $-1$, $-(j+1)$ for $J=j+1$, $j$, $j-1$. In terms of ladder operators, $K=j_zs_z+\tfrac12(j_+s_-+j_-s_+)$. Since $s_z|10\rangle=0$ and $s_\pm|10\rangle=\sqrt2\,|1,\pm1\rangle$,

$$K|m,0\rangle=\tfrac1{\sqrt2}\big(c_+|m+1,-1\rangle+c_-|m-1,+1\rangle\big),\qquad c_\pm^2=j(j+1)-m(m\pm1).$$

Hence $\langle K\rangle=0$ and $\langle K^2\rangle=\tfrac12(c_+^2+c_-^2)=j(j+1)-m^2$. A quadratic in $K$ that vanishes at two eigenvalues isolates the weight of the third:

$$|\alpha_{j+1}|^2=\frac{\langle(K+1)(K+j+1)\rangle}{(j+1)(2j+1)}=\frac{(j+1)^2-m^2}{(j+1)(2j+1)},$$

$$|\alpha_j|^2=\frac{\langle(K-j)(K+j+1)\rangle}{-j(j+1)}=\frac{m^2}{j(j+1)},$$

$$|\alpha_{j-1}|^2=\frac{\langle(K-j)(K+1)\rangle}{j(2j+1)}=\frac{j^2-m^2}{j(2j+1)}.$$

**Signs.** Equation (3) also needs the relative phase of $\alpha_J(m)$ and $\alpha_J(m')$. Represent the states by two bosons:

$$|jm\rangle=\frac{(a^\dagger)^{j+m}(b^\dagger)^{j-m}}{\sqrt{(j+m)!\,(j-m)!}}|0\rangle,\quad J_+=a^\dagger b,\quad J_-=b^\dagger a,\quad J_z=\tfrac12(a^\dagger a-b^\dagger b).$$

Suppose three operators $T_q$ satisfy $[J_z,T_q]=qT_q$ and $[J_\pm,T_q]=\sqrt{2-q(q\pm1)}\,T_{q\pm1}$. Then the linear map $|jm\rangle|1q\rangle\mapsto T_q|jm\rangle$ commutes with the total angular momentum. If its image has spin $J$, it removes the other total spins and multiplies $|JM\rangle$ by a number $N_J$ independent of $M$, because the ladder operators connect all $M$. Three such sets $(T_1,T_0,T_{-1})$ are

- $\big(a^{\dagger2}/\sqrt2,\;a^\dagger b^\dagger,\;b^{\dagger2}/\sqrt2\big)$, with image $J=j+1$;
- $\big(-J_+/\sqrt2,\;J_z,\;J_-/\sqrt2\big)$, with image $J=j$;
- $\big(-b^2/\sqrt2,\;ab,\;-a^2/\sqrt2\big)$, with image $J=j-1$.

For example, $[a^\dagger b,a^\dagger b^\dagger]=a^{\dagger2}=\sqrt2\,T_1$ and $[a^\dagger b,ab]=-b^2=\sqrt2\,T_1$. Acting with $T_0$ gives $N_J\alpha_J(m)=g_J(m)$, where

$$g_{j+1}=\sqrt{(j+1)^2-m^2},\qquad g_j=m,\qquad g_{j-1}=\sqrt{j^2-m^2}.$$

Therefore $\alpha_J(m')^*\alpha_J(m)=g_J(m')g_J(m)/|N_J|^2$. Comparison with the moduli gives $1/|N_J|^2=1/[(j+1)(2j+1)]$, $1/[j(j+1)]$ and $1/[j(2j+1)]$. Inserted in (3), these products are the coefficients of (1).

## Derivation of the starting value

For spin ½, $e^{-i\beta\sigma_y/2}=c-i\sigma_ys$, so $R$ replaces $a^\dagger$ by $ca^\dagger+sb^\dagger$ and $b^\dagger$ by $-sa^\dagger+cb^\dagger$. Consequently

$$R|jm\rangle=\frac{(ca^\dagger+sb^\dagger)^{j+m}(-sa^\dagger+cb^\dagger)^{j-m}}{\sqrt{(j+m)!\,(j-m)!}}|0\rangle. \tag{4}$$

For $m=j$ only the first factor remains. The coefficient of $(a^\dagger)^{j+m'}(b^\dagger)^{j-m'}$ is $\binom{2j}{j+m'}c^{j+m'}s^{j-m'}/\sqrt{(2j)!}$, and the norm of that monomial is $\sqrt{(j+m')!(j-m')!}$. The product is

$$d^j_{m'j}=\sqrt{\tbinom{2j}{j+m'}}\,c^{j+m'}s^{j-m'} .$$

For $m=-j$ the second factor gives, in the same way, $d^j_{m',-j}=\sqrt{\binom{2j}{j+m'}}\,c^{j-m'}(-s)^{j+m'}$, whose sign is $(-1)^{m'-m}$.

If instead $m'=\pm j$, use the fact that $R$ is real and orthogonal in this basis. Then $d_{m'm}(\beta)=d_{mm'}(-\beta)$, which exchanges the indices and reverses the sign of $s$. For $m'=j$ the sign becomes $(-1)^{j-m}=(-1)^{m'-m}$; for $m'=-j$ it becomes $+1$. The four cases together are (2).

## Pseudocode and cost

The recursion is linear, so a common factor $e^L$ can be carried separately.

```
input: m1 (= m'), m2 (= m), beta in (0, pi), jmax
j0 = max(|m1|, |m2|)
mu = m2 if |m1| = j0, else m1
x  = cos(beta)
L  = 0.5*log(binomial(2*j0, j0+mu))
     + |m1+m2|*log(cos(beta/2)) + |m1-m2|*log(sin(beta/2))
cur = -1 if m1 > m2 and m1-m2 is odd, else 1
prev = 0;  A = 0;  j = j0
output cur*exp(L)
while j < jmax:
    B = sqrt(((j+1)^2 - m1^2) * ((j+1)^2 - m2^2))
    if j = 0:  new = x*cur
    else:      new = (j+1)*(2*j+1)/B
                     * ( (x - m1*m2/(j*(j+1)))*cur
                         - A/(j*(2*j+1))*prev )
    prev = cur;  cur = new;  A = B;  j = j+1
    if |cur| > 1e100:
        cur = cur/1e100;  prev = prev/1e100;  L = L + log(1e100)
    output cur*exp(L)
```

Each new $j$ costs one square root, one exponential and a bounded number of elementary arithmetic operations, with an occasional rescaling. The working storage does not grow with $j$. For large $j_0$ the binomial itself can exceed the double-precision range, unless $|\mu|$ is close to $j_0$. Its logarithm should therefore be formed from exact integers or as a sum of logarithms of factorials.

As a hand calculation take $m'=2$, $m=1$, $\beta=1$ rad. Then $x=0.54030$, $c=0.87758$, $s=0.47943$, $A_3=6.32456$ and $A_4=13.41641$. Since $m'-m=1$, $\xi=-1$. With unrounded figures carried from line to line,

$$d^2=-\sqrt{\tbinom43}\,c^3s=-2(0.87758)^3(0.47943)=-0.64806,$$

$$d^3=\frac{3\cdot5}{6.32456}\,(0.54030-0.33333)(-0.64806)=-0.31811,$$

$$d^4=\frac{4\cdot7}{13.41641}\Big[(0.54030-0.16667)(-0.31811)-\frac{6.32456}{3\cdot7}(-0.64806)\Big]=0.15927.$$

## Why upward is stable

Stable means here that rounding errors are not amplified exponentially relative to the wanted solution. It does not mean that no digits are lost.

**Symmetric form.** Put $\varphi_j=\sqrt{2j+1}\,d^j$ and multiply (1) by $\sqrt{2j+1}$:

$$a_{j+1}\varphi_{j+1}+b_j\varphi_j+a_j\varphi_{j-1}=x\varphi_j,\quad a_j=\frac{A_j}{j\sqrt{4j^2-1}},\quad b_j=\frac{mm'}{j(j+1)}, \tag{5}$$

with $a_{j_0}=0$, and $b_0=0$. The same $a$ couples $j-1$ to $j$ in both directions.

**Forbidden zone.** Consider the values of $j$, starting at $j_0$, for which

$$|x-b_j|\ge a_j+a_{j+1}. \tag{6}$$

At $j_0$, (5) gives $|\varphi_{j_0+1}/\varphi_{j_0}|=|x-b_{j_0}|/a_{j_0+1}\ge1$. If $|\varphi_j|\ge|\varphi_{j-1}|$, then

$$\left|\frac{\varphi_{j+1}}{\varphi_j}\right|\ge\frac{|x-b_j|-a_j|\varphi_{j-1}/\varphi_j|}{a_{j+1}}\ge\frac{|x-b_j|-a_j}{a_{j+1}}\ge1 .$$

By induction the wanted solution does not decrease while (6) holds.

To leading order at large quantum numbers, $b_j\approx mm'/j^2$ and $a_j+a_{j+1}\approx\sqrt{(1-m^2/j^2)(1-m'^2/j^2)}$. Squaring (6) and cancelling $m^2m'^2/j^4$ gives

$$j\le j_c=\frac{\sqrt{m^2+m'^2-2mm'x}}{\sin\beta}. \tag{7}$$

Classically, a vector of length $j$ must have component $m$ along one axis and $m'$ along another at angle $\beta$ to it; this is impossible for $j<j_c$. Moreover $j_c^2\sin^2\beta-m'^2\sin^2\beta=(m-m'x)^2\ge0$, and likewise with $m,m'$ exchanged, so $j_c\ge j_0$. In this approximation an upward run passes at most once from the forbidden to the allowed zone and does not return.

**Errors in the forbidden zone.** A rounding error made at $k>j_0$ propagates as a solution $e$ of (5) with $e_{k-1}=0$. Multiply the equation for $e$ by $\varphi_j$, that for $\varphi$ by $e_j$, and subtract. The terms in $x-b_j$ cancel, leaving

$$a_{j+1}(e_{j+1}\varphi_j-e_j\varphi_{j+1})=a_j(e_j\varphi_{j-1}-e_{j-1}\varphi_j).$$

This quantity is therefore constant, and equals $a_ke_k\varphi_{k-1}$. Dividing it by $a_i\varphi_i\varphi_{i-1}$ gives the step of $e/\varphi$ from $i-1$ to $i$, so

$$\frac{e_j}{\varphi_j}=\frac{e_k}{\varphi_k}\,G,\qquad G=\sum_{i=k}^{j}\frac{a_k\varphi_k\varphi_{k-1}}{a_i\varphi_i\varphi_{i-1}}. \tag{8}$$

Unless $m=m'=0$, $a_i$ does not decrease with $i$. To see this, put $u=1/i^2$, so that $a_i^2=(1-m^2u)(1-m'^2u)/(4-u)$. If $m$ is nonzero, $m^2\ge\tfrac14$ and $(1-m^2u)/(4-u)$ does not increase with $u$; the other factor does not either. The same holds with the indices exchanged. Every term in (8) then has modulus at most 1, so $|G|\le j-k+1$: growth is at most linear. If $|\varphi|$ grows by at least a factor $g>1$ per step, the sum is geometric and $|G|\le1/(1-g^{-2})$. For $m=m'=0$ and $j\ge1$, $a_j+a_{j+1}>1$, so the zone contains at most $j=0$. An error in the starting value itself merely rescales the sequence, but it need not be small beside the other errors: rounding $c$ and $s$ alone can give a relative error of order $j_0$ times the unit rounding, and rounding in the sum that forms $L$ can add more.

**Errors in the allowed zone.** Here $a_j$ and $b_j$ vary slowly away from the turning point. With both frozen and $2a\cos\theta=x-b$, the error is

$$e_{k+n}\approx e_k\frac{\sin((n+1)\theta)}{\sin\theta}.$$

It oscillates instead of growing exponentially. As $j\to\infty$, $a\to\tfrac12$, $b\to0$ and $\theta\to\beta$, so the bound $1/\sin\theta$ on this gain tends to $1/\sin\beta$. Where $a_{j+1}$ is not small, each step makes a rounding error of order $\epsilon$ times the largest $|\varphi|$ met, with $\epsilon$ the unit rounding. After $N$ such steps a rough estimate for the error in $\varphi$, relative to that largest $|\varphi|$ and without the error of the starting value, is $N\epsilon/\sin\beta$. This is a slowly-varying-coefficient estimate, not a strict bound. It can fail near $j_c$, where the gain can exceed $1/\sin\beta$ by a factor that grows with the quantum numbers. It can also fail for large, nearly equal $|m|$ and $|m'|$ with $j$ close to $j_0$: each step divides the rounding error of $x-b_j$ by $a_{j+1}$, which is then small, and the error can be tens of times the estimate.

**When downward fails.** The constant behind (8) also governs a second solution $\psi$: the steps of $\psi/\varphi$ are proportional to $1/(a_j\varphi_j\varphi_{j-1})$. Going down through the forbidden zone, $\varphi$ shrinks and these steps grow. A rounding admixture of $\psi$ swamps $d$ if $\varphi$ falls far enough before the run ends at $j_0$. When the zone is short or absent, as for $m=m'=0$, this mechanism does little harm.

## A run through the turning point

Take the round parameters $m'=40$, $m=10$, $\beta=0.3$ rad. Equation (7) gives $j_c=103.5$, and $j=103$ is the last value satisfying (6). The reference comes from expanding (4) into its finite factorial sum and evaluating that sum in multiprecision arithmetic. Both recursions use double precision; the downward one starts from the reference values at $j=200$ and 199.

| $j$ | reference | upward | downward |
|---|---|---|---|
| 40 | 9.1754e-15 | 9.1754e-15 | −3.5545e-02 |
| 60 | 7.7894e-07 | 7.7894e-07 | 7.7846e-07 |
| 80 | 2.0273e-03 | 2.0273e-03 | 2.0273e-03 |
| 200 | 9.3873e-02 | 9.3873e-02 | 9.3873e-02 |

The upward error relative to $d^j$ is at most $1.5\times10^{-14}$ in the forbidden zone, and the absolute error at most $4.3\times10^{-15}$ for $j=40$ to 200. The downward run is good to $3.0\times10^{-15}$ absolute for $j\ge120$, but at $j=40$ its error is $3.9\times10^{12}$ times the true value.

An error injected at $k=60$ and followed to $j=95$ has relative gain $G=1.516$. One injected at $k=400$ and followed to $j=1000$ reaches 3.48 times its initial size in $\varphi$. The limiting estimate $1/\sin\beta=3.38$ is close, but is not a bound at finite $j$.

## Failure modes

**Underflow at the start.** For $m'=1200$, $m=0$, $\beta=0.5$ rad, the starting value is about $10^{-384}$, below the double-precision range. Stored directly it becomes zero, and a homogeneous recursion started from zero stays zero. With the scale $L$, the same recursion reaches $d^{2600}=-0.03769$. The scale protects the recursion, but not every output: `exp(L)` can underflow while the product `cur*exp(L)` is still representable, so some values below about $10^{-208}$ can be returned as zero or lose accuracy. Where such values matter, and `cur` is not zero, form the modulus as `exp(L + log|cur|)` and attach the sign of `cur`.

**Small $\sin\beta$.** A rounding error $\delta x$ in $\cos\beta$ is equivalent, to first order, to an angle error $|\delta x|/\sin\beta$, and the gain in the allowed zone also contains $1/\sin\beta$. For $m=m'=0$, sampled at $j=100,200,\dots,1000$ against the multiprecision sum, the largest absolute error is $5.9\times10^{-17}$ at $\beta=1.1$ rad and $5.1\times10^{-12}$ at $\beta=0.001$ rad. The subtraction $x-b_j$ also cancels wherever $b_j$ is close to $x$. For large, nearly equal $|m|$ and $|m'|$ this happens at $j$ close to $j_0$ near $\beta=0$ if $mm'>0$, and near $\beta=\pi$ if $mm'<0$.

**Endpoints.** The logarithms in the pseudocode exclude $\beta=0$ and $\pi$. There (4) gives $d^j_{m'm}(0)=\delta_{m'm}$ and $d^j_{m'm}(\pi)=(-1)^{j-m}\delta_{m',-m}$, which should be returned directly.
